# Why Langmuir saturation improves step coverage, and when it fails: test program

```python
"""Langmuir growth kinetics and step coverage of a round hole in molecular flow.

Result under test: with R = Rmax*K*G/(1 + K*G), G the local precursor flux,
the fractional drops from the flat field (flux G0) to the hole floor obey
    drop_R = drop_G / (1 + K*G_floor)            (any size of drop)
    drop_G ~ s0*g/(1+x),  drop_R ~ s0*g/(1+x)^2  (small drops)
x = K*G0; s0 = Rmax*K is the reaction probability at low flux; g is the mean
number of earlier collisions in the hole of a molecule that reaches the floor.
Lengths in the transport part are in hole diameters; y = G/G0;
aspect = depth/diameter. Re-emission is diffuse (cosine law).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def disc_factor(separation):
    """View factor between equal coaxial discs, separation in diameters."""
    return 1.0 / (np.sqrt(1.0 + separation**2) + separation)**2


def hole_factors(aspect, rings):
    """View factors among wall rings and floor (last zone), and to the mouth."""
    h = aspect / rings
    top = h * np.arange(rings)
    bottom = top + h
    lag = np.arange(rings)
    table = (disc_factor(np.abs(lag - 1) * h) - 2 * disc_factor(lag * h)
             + disc_factor((lag + 1) * h))
    table[0] = 4 * h - 2 * (1 - disc_factor(h))
    exchange = np.zeros((rings + 1, rings + 1))
    exchange[:rings, :rings] = table[np.abs(lag[:, None] - lag[None, :])]
    to_floor = (disc_factor(np.maximum(aspect - bottom, 0.0))
                - disc_factor(aspect - top))
    exchange[:rings, -1] = to_floor
    exchange[-1, :rings] = to_floor
    mouth = np.append(disc_factor(top) - disc_factor(bottom),
                      disc_factor(aspect))
    area = np.append(np.full(rings, 4 * h), 1.0)
    return exchange / area[:, None], mouth / area


def ring_count(aspect):
    return int(max(200, np.ceil(10 * aspect)))


def solve_flux(aspect, s_low, x, blocking=0.0, rings=None):
    """Relative flux y in all zones; blocking = nu*Kp/K for by-products."""
    factors, mouth = hole_factors(aspect, rings or ring_count(aspect))
    identity = np.eye(len(mouth))
    y = np.ones(len(mouth))
    for _ in range(2000):
        sticking = s_low / (1 + x * y + blocking * x * (1 - y))
        new = np.linalg.solve(identity - factors * (1 - sticking), mouth)
        change = np.max(np.abs(new - y))
        y = new
        if change < 1e-11:
            return y
    raise RuntimeError("flux iteration did not converge")


def coverage(y_floor, x, blocking=0.0):
    """Floor growth rate divided by field growth rate."""
    return y_floor * (1 + x) / (1 + x * y_floor + blocking * x * (1 - y_floor))


def mean_hits(aspect, rings=None):
    factors, _ = hole_factors(aspect, rings or ring_count(aspect))
    n = len(factors)
    return np.linalg.solve(np.eye(n) - factors, factors @ np.ones(n))[-1]


def trace_back(aspect, count, z_nodes, s_nodes, s_floor, rng):
    """Trace molecules from the floor to the mouth; no view factors used.
    Returns the collisions on the way and the product of (1 - sticking)."""
    radius = 0.5 * np.sqrt(rng.random(count))
    angle = 2 * np.pi * rng.random(count)
    px, py = radius * np.cos(angle), radius * np.sin(angle)
    pz = np.full(count, float(aspect))
    on_floor = np.ones(count, bool)
    hits, weight = np.zeros(count), np.ones(count)
    alive = np.arange(count)
    while alive.size:
        m = alive.size
        cos_t = np.sqrt(rng.random(m))
        sin_t = np.sqrt(1 - cos_t**2)
        azimuth = 2 * np.pi * rng.random(m)
        u, v = sin_t * np.cos(azimuth), sin_t * np.sin(azimuth)
        nx, ny = -2 * px, -2 * py
        dx = np.where(on_floor, u, cos_t * nx + v * ny)
        dy = np.where(on_floor, v, cos_t * ny - v * nx)
        dz = np.where(on_floor, -cos_t, u)
        a2 = np.maximum(dx**2 + dy**2, 1e-30)
        b = px * dx + py * dy
        c = px**2 + py**2 - 0.25
        path = (-b + np.sqrt(np.maximum(b**2 - a2 * c, 0))) / a2
        z_new = pz + path * dz
        floor_hit = z_new > aspect
        path = np.where(floor_hit,
                        (aspect - pz) / np.where(floor_hit, dz, 1.0), path)
        px, py = px + path * dx, py + path * dy
        pz = np.where(floor_hit, aspect, z_new)
        inside = z_new >= 0
        alive, px, py, pz = alive[inside], px[inside], py[inside], pz[inside]
        on_floor = floor_hit[inside]
        r = np.maximum(np.hypot(px, py), 1e-30)
        scale = np.where(on_floor, 1.0, 0.5 / r)
        px, py = px * scale, py * scale
        hits[alive] += 1
        weight[alive] *= 1 - np.where(on_floor, s_floor,
                                      np.interp(pz, z_nodes, s_nodes))
    return hits, weight


# ---- Inputs: rough values in the regime of HfB2 CVD from Hf(BH4)4 ----
temperature = 473.0          # K
pressure = 10.0              # mTorr, precursor at the mouth
half_pressure = 1.0          # mTorr, where K*G = 1
rate_max_nm = 20.0           # nm/min
diameter, depth = 100.0, 1000.0   # nm
film_density = 9.0           # g/cm3
site_density = 3e14          # cm^-2
trapping = 1.0               # sticking on an empty site
molecule_size = 0.7e-9       # m, collision diameter
products = 6                 # Hf(BH4)4 -> HfB2 + B2H6 + 5 H2
mass_hf, mass_b, mass_h = 178.49, 10.81, 1.008   # g/mol

precursor_mass = (mass_hf + 4 * mass_b + 16 * mass_h) * const.atomic_mass
pascal_per_mtorr = const.torr * 1e-3
thermal = const.k * temperature
flux_per_mtorr = (pascal_per_mtorr
                  / np.sqrt(2 * np.pi * precursor_mass * thermal) * 1e-4)
field_flux = pressure * flux_per_mtorr
langmuir_k = 1 / (half_pressure * flux_per_mtorr)
film_units = film_density / (mass_hf + 2 * mass_b) * const.N_A
rate_max = rate_max_nm * 1e-7 / 60 * film_units
x0 = langmuir_k * field_flux
s_low = rate_max * langmuir_k
s_field = s_low / (1 + x0)
aspect0 = depth / diameter

# ---- Surface kinetics: integrate the site balance from an empty surface ----
k_react = rate_max / site_density
k_desorb = trapping / (site_density * langmuir_k) - k_react
assert k_desorb > 0


def kinetic_rate(flux):
    def balance(_, theta):
        return (trapping * flux * (1 - theta) / site_density
                - (k_desorb + k_react) * theta)
    run = solve_ivp(balance, (0, 0.2), [0.0], method="LSODA",
                    rtol=1e-10, atol=1e-13)
    return k_react * site_density * run.y[0, -1]


for x in (0.1, 1.0, x0):
    flux = x / langmuir_k
    slope = (np.log(kinetic_rate(1.01 * flux) / kinetic_rate(0.99 * flux))
             / np.log(1.01 / 0.99))
    assert abs(slope * (1 + x) - 1) < 1e-3
    assert abs(kinetic_rate(flux) / flux / (s_low / (1 + x)) - 1) < 1e-6

# ---- Geometry: mean number of earlier collisions ----
g_floor = mean_hits(aspect0)
assert abs(mean_hits(aspect0, 400) / g_floor - 1) < 0.005
step_variance = quad(disc_factor, 0, np.inf)[0]
assert abs(step_variance - 2 / 3) < 1e-7
curvature = (mean_hits(40) - 2 * mean_hits(30) + mean_hits(20)) / 100
assert abs(curvature / 3 - 1) < 0.04      # finite depth leaves end terms

# ---- Small drops: one factor in the flux, two factors in the rate ----
for x in (0.0, 1.0, 10.0):
    tiny = 1e-5
    y_b = solve_flux(aspect0, tiny, x)[-1]
    assert abs((1 - y_b) / (tiny * g_floor / (1 + x)) - 1) < 0.01
    assert abs((1 - coverage(y_b, x)) / (tiny * g_floor / (1 + x)**2) - 1) < 0.01

# ---- Worked example and its two reference surfaces ----
y_sat = solve_flux(aspect0, s_low, x0)
y_match = solve_flux(aspect0, s_field, 0.0)[-1]
y_low = solve_flux(aspect0, s_low, 0.0)[-1]
flux_drop = 1 - y_sat[-1]
rate_drop = 1 - coverage(y_sat[-1], x0)
kinetic_drop = 1 - kinetic_rate(y_sat[-1] * field_flux) / kinetic_rate(field_flux)
assert abs(kinetic_drop * (1 + x0 * y_sat[-1]) / flux_drop - 1) < 1e-4
assert flux_drop > 1 - y_match and rate_drop < 1 - y_match

# ---- Monte Carlo check of the transport ----
rings = len(y_sat) - 1
centres = (np.arange(rings) + 0.5) * aspect0 / rings
s_profile = s_low / (1 + x0 * y_sat)
hits, weight = trace_back(aspect0, 20000, centres, s_profile[:-1],
                          s_profile[-1], np.random.default_rng(7))


def standard_error(sample):
    return sample.std() / np.sqrt(sample.size)


survival = (1 - s_low)**hits
assert abs(hits.mean() - g_floor) < 4 * standard_error(hits)
assert abs(weight.mean() - y_sat[-1]) < 4 * standard_error(weight)
assert abs(survival.mean() - y_low) < 4 * standard_error(survival)

# ---- Pressure always helps at fixed chemistry, also in a deep hole ----
pressures = (0.1, 1.0, 10.0, 100.0)
shallow, deep = [], []
for p in pressures:
    x = p / half_pressure
    shallow.append(coverage(solve_flux(aspect0, s_low, x)[-1], x))
    deep.append(coverage(solve_flux(60, s_low, x)[-1], x))
assert np.all(np.diff(shallow) > 0) and np.all(np.diff(deep) > 0)

# ---- Matched field rate: the advantage reverses between aspect 30 and 40 ----
depth_rows = []
for a in (10, 20, 30, 40, 60):
    y_a = solve_flux(a, s_low, x0)[-1]
    depth_rows.append((a, y_a, coverage(y_a, x0),
                       solve_flux(a, s_field, 0.0)[-1]))
assert depth_rows[0][2] > depth_rows[0][3]
assert depth_rows[-1][2] < depth_rows[-1][3]


def advantage(a):
    return (coverage(solve_flux(a, s_low, x0, rings=300)[-1], x0)
            - solve_flux(a, s_field, 0.0, rings=300)[-1])


reversal = brentq(advantage, 15, 60, xtol=0.01)

# ---- Neglected effects ----
free_path = thermal / (np.sqrt(2) * np.pi * molecule_size**2
                       * pressure * pascal_per_mtorr)
factors, _ = hole_factors(aspect0, rings)
product_flux = np.linalg.solve(np.eye(rings + 1) - factors,
                               factors @ (products * s_profile * y_sat))
assert np.allclose(product_flux, products * (1 - y_sat), atol=1e-7)
blocked = []
for ratio in (0.01, 0.1, 1 / products):
    y_b = solve_flux(aspect0, s_low, x0, products * ratio)[-1]
    blocked.append((ratio, 1 - coverage(y_b, x0, products * ratio)))
narrowed = []
for film in (20.0, 40.0):
    a = depth / (diameter - 2 * film)
    narrowed.append((film, a, coverage(solve_flux(a, s_low, x0)[-1], x0)))

# ---- Output ----
print(f"temperature {temperature:.0f} K, precursor pressure {pressure:.0f} mTorr")
print(f"half-saturation pressure {half_pressure:.0f} mTorr")
print(f"saturated growth rate {rate_max_nm:.0f} nm/min")
print(f"field growth rate {rate_max_nm * x0 / (1 + x0):.2f} nm/min")
print(f"hole diameter {diameter:.0f} nm, depth {depth:.0f} nm, aspect {aspect0:.0f}")
print(f"film density {film_density:.1f} g/cm3 = {film_units:.3e} HfB2 units/cm3")
print(f"precursor molar mass {precursor_mass / const.atomic_mass:.1f} g/mol")
print(f"field flux G0 {field_flux:.3e} cm^-2 s^-1")
print(f"Langmuir constant K {langmuir_k:.3e} cm^2 s")
print(f"Rmax {rate_max:.3e} cm^-2 s^-1")
print(f"site density {site_density:.1e} cm^-2, empty-site sticking {trapping:.0f}")
print(f"k_react {k_react:.2f} 1/s, k_desorb {k_desorb:.0f} 1/s")
print(f"x = K*G0 {x0:.2f}, factor 1/(1+x) {1 / (1 + x0):.4f}")
print(f"reaction probability: low flux {s_low:.3e}, field {s_field:.3e}")
print(f"axial step variance {step_variance:.4f} diameter^2")
print(f"mean earlier collisions g {g_floor:.1f}; 1.5*aspect^2 {1.5 * aspect0**2:.1f}")
print(f"Monte Carlo g {hits.mean():.1f} +- {standard_error(hits):.1f}")
print(f"s0*g {s_low * g_floor:.3f}, s0*g/(1+x) {s_field * g_floor:.4f}, "
      f"s0*g/(1+x)^2 {s_field * g_floor / (1 + x0):.5f}")
print(f"saturated: flux drop {100 * flux_drop:.2f} %, rate drop {100 * rate_drop:.2f} %")
print(f"K*G at floor {x0 * y_sat[-1]:.3f}, "
      f"1/(1+K*G_floor) {1 / (1 + x0 * y_sat[-1]):.4f}")
print(f"Monte Carlo flux drop {100 * (1 - weight.mean()):.2f} +- "
      f"{100 * standard_error(weight):.2f} %")
print(f"linear, same field rate: flux and rate drop {100 * (1 - y_match):.2f} %")
print(f"low-pressure limit: flux and rate drop {100 * (1 - y_low):.2f} %")
for p, c10, c60 in zip(pressures, shallow, deep):
    print(f"P {p:5.1f} mTorr: coverage {c10:.4f} (aspect 10), {c60:.3e} (aspect 60)")
for a, y_a, c_a, c_b in depth_rows:
    print(f"aspect {a}: saturated y {y_a:.4f}, coverage {c_a:.4f}; "
          f"matched linear {c_b:.4f}")
print(f"matched advantage reverses at aspect {reversal:.1f}")
print(f"molecule size {molecule_size * 1e9:.1f} nm, mean free path "
      f"{free_path * 1e3:.2f} mm, path/diameter {free_path * 1e9 / diameter:.1e}")
print(f"by-products per precursor {products}, floor flux/G0 {product_flux[-1]:.3f}")
for ratio, drop in blocked:
    print(f"by-product Kp/K {ratio:.3f}: rate drop {100 * drop:.2f} %")
for film, a, c in narrowed:
    print(f"after {film:.0f} nm film: aspect {a:.1f}, coverage {c:.4f}")
print("OK")
```

Running it gives:

```
temperature 473 K, precursor pressure 10 mTorr
half-saturation pressure 1 mTorr
saturated growth rate 20 nm/min
field growth rate 18.18 nm/min
hole diameter 100 nm, depth 1000 nm, aspect 10
film density 9.0 g/cm3 = 2.708e+22 HfB2 units/cm3
precursor molar mass 237.9 g/mol
field flux G0 1.047e+18 cm^-2 s^-1
Langmuir constant K 9.549e-18 cm^2 s
Rmax 9.028e+14 cm^-2 s^-1
site density 3.0e+14 cm^-2, empty-site sticking 1
k_react 3.01 1/s, k_desorb 346 1/s
x = K*G0 10.00, factor 1/(1+x) 0.0909
reaction probability: low flux 8.621e-03, field 7.837e-04
axial step variance 0.6667 diameter^2
mean earlier collisions g 191.0; 1.5*aspect^2 150.0
Monte Carlo g 191.5 +- 1.1
s0*g 1.646, s0*g/(1+x) 0.1497, s0*g/(1+x)^2 0.01361
saturated: flux drop 14.77 %, rate drop 1.55 %
K*G at floor 8.523, 1/(1+K*G_floor) 0.1050
Monte Carlo flux drop 14.81 +- 0.08 %
linear, same field rate: flux and rate drop 13.27 %
low-pressure limit: flux and rate drop 67.45 %
P   0.1 mTorr: coverage 0.3586 (aspect 10), 8.110e-04 (aspect 60)
P   1.0 mTorr: coverage 0.6130 (aspect 10), 1.595e-03 (aspect 60)
P  10.0 mTorr: coverage 0.9845 (aspect 10), 1.848e-02 (aspect 60)
P 100.0 mTorr: coverage 0.9998 (aspect 10), 9.909e-01 (aspect 60)
aspect 10: saturated y 0.8523, coverage 0.9845; matched linear 0.8673
aspect 20: saturated y 0.4971, coverage 0.9158; matched linear 0.6308
aspect 30: saturated y 0.1311, coverage 0.6240; matched linear 0.4174
aspect 40: saturated y 0.0240, coverage 0.2127; matched linear 0.2651
aspect 60: saturated y 0.0017, coverage 0.0185; matched linear 0.1032
matched advantage reverses at aspect 37.2
molecule size 0.7 nm, mean free path 2.25 mm, path/diameter 2.2e+04
by-products per precursor 6, floor flux/G0 0.886
by-product Kp/K 0.010: rate drop 2.44 %
by-product Kp/K 0.100: rate drop 9.24 %
by-product Kp/K 0.167: rate drop 13.27 %
after 20 nm film: aspect 16.7, coverage 0.9499
after 40 nm film: aspect 50.0, coverage 0.0583
OK
```
